# From Knudsen pressure to equilibrium vapour pressure: the Whitman-Motzfeldt correction: a numerical check

```python
"""
Result under test (Whitman-Motzfeldt correction for a Knudsen cell):
    p_eq = p_K * (1 + f*(1/alpha + 1/W - 2)),   f = C*a/A
p_eq  equilibrium vapour pressure
p_K   Knudsen pressure, N*sqrt(2*pi*m*k*T)/(C*a), N = molecules lost per second
alpha evaporation (= condensation) coefficient of the sample
A, a  areas of the sample (whole cell floor) and of the orifice
W, C  transmission probabilities of the cell body and of the orifice channel
The formula is compared with a ring-exchange solution of the full diffuse,
free-molecular cell and with Monte Carlo paths of molecules sent in from outside.
Lengths are in mm in the geometry routines; only ratios matter there.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad


def disk_exchange(r1, r2, gap):
    """Area times view factor between two coaxial parallel disks."""
    s = r1**2 + r2**2 + gap**2
    root = np.sqrt(np.maximum(s**2 - 4 * r1**2 * r2**2, 0.0))
    return 2 * np.pi * r1**2 * r2**2 / (s + root)


def ring_outflow(R, L, r_open, alpha, n=50):
    """Outflow through a thin orifice / (orifice area * equilibrium flux)."""
    floor = np.linspace(0, R, n + 1)
    if r_open < R:
        lid = np.concatenate(([0.0], np.linspace(r_open, R, n + 1)))
    else:
        lid = np.array([0.0, R])
    z = np.linspace(0, L, 2 * n + 1)
    floor_lid = np.diff(np.diff(
        disk_exchange(floor[:, None], lid[None, :], L), axis=0), axis=1)
    floor_wall = -np.diff(np.diff(
        disk_exchange(floor[:, None], R, z[None, :]), axis=0), axis=1)
    lid_wall = np.diff(np.diff(
        disk_exchange(lid[:, None], R, L - z[None, :]), axis=0), axis=1)
    sections = disk_exchange(R, R, np.abs(z[:, None] - z[None, :]))
    wall_area = 2 * np.pi * R * np.diff(z)
    wall_wall = -np.diff(np.diff(sections, axis=0), axis=1) + np.diag(wall_area)
    n_lid = len(lid) - 1
    exchange = np.block([
        [np.zeros((n, n)), floor_lid, floor_wall],
        [floor_lid.T, np.zeros((n_lid, n_lid)), lid_wall],
        [floor_wall.T, lid_wall.T, wall_wall]])
    area = np.concatenate((np.pi * np.diff(floor**2),
                           np.pi * np.diff(lid**2), wall_area))
    reflect = np.ones(len(area))
    reflect[:n] = 1 - alpha
    reflect[n] = 0.0                      # the orifice sends nothing back
    source = np.zeros(len(area))
    source[:n] = alpha
    matrix = np.eye(len(area)) - (reflect / area)[:, None] * exchange
    leaving = np.linalg.solve(matrix, source)
    return exchange[n] @ leaving / (np.pi * r_open**2)


def capture_probability(R, L, r_open, channel, alpha, count, rng):
    """Fraction of molecules entering from outside that condense on the sample."""
    x = r_open * np.sqrt(rng.random(count))
    y = np.zeros(count)
    z = np.full(count, L + channel)
    u = rng.random(count)
    phi = 2 * np.pi * rng.random(count)
    vx, vy, vz = np.sqrt(u) * np.cos(phi), np.sqrt(u) * np.sin(phi), -np.sqrt(1 - u)
    in_channel = np.ones(count, bool)
    captured = 0
    while x.size:
        radius = np.where(in_channel, r_open, R)
        low = np.where(in_channel, L, 0.0)
        high = np.where(in_channel, L + channel, L)
        up = vz > 0
        v2 = vx**2 + vy**2
        b = x * vx + y * vy
        room = np.maximum(radius**2 - x**2 - y**2, 0.0)
        t_side = (-b + np.sqrt(b**2 + v2 * room)) / v2
        plane = np.where(up, high, low)
        t_end = (plane - z) / vz
        side = t_side < t_end
        t = np.where(side, t_side, t_end)
        x, y = x + vx * t, y + vy * t
        z = np.where(side, z + vz * t, plane)
        escaped = ~side & in_channel & up
        to_cell = ~side & in_channel & ~up
        on_floor = ~side & ~in_channel & ~up
        at_lid = ~side & ~in_channel & up
        r2 = x**2 + y**2
        to_channel = at_lid & (r2 < r_open**2)
        stuck = on_floor & (rng.random(x.size) < alpha)
        captured += int(stuck.sum())
        # diffuse re-emission about the local surface normal
        u = rng.random(x.size)
        phi = 2 * np.pi * rng.random(x.size)
        normal = np.sqrt(1 - u)
        p, q = np.sqrt(u) * np.cos(phi), np.sqrt(u) * np.sin(phi)
        r = np.sqrt(np.maximum(r2, 1e-30))
        flat = on_floor | (at_lid & ~to_channel)
        vx = np.where(side, (-normal * x - p * y) / r, np.where(flat, p, vx))
        vy = np.where(side, (-normal * y + p * x) / r, np.where(flat, q, vy))
        vz = np.where(side, q, np.where(
            flat, np.where(on_floor, normal, -normal), vz))
        in_channel = (in_channel & ~to_cell) | to_channel
        keep = ~(escaped | stuck)
        x, y, z = x[keep], y[keep], z[keep]
        vx, vy, vz = vx[keep], vy[keep], vz[keep]
        in_channel = in_channel[keep]
    prob = captured / count
    return prob, np.sqrt(prob * (1 - prob) / count)


def correction(f, alpha, W):
    return 1 + f * (1 / alpha + 1 / W - 2)


# --- algebra of the lumped balance, solved symbolically
al, w, ff, P, U1, D1, U2, D2 = sp.symbols("al w ff P U1 D1 U2 D2", positive=True)
balance = sp.solve([U1 - al * P - (1 - al) * D1,
                    U2 - w * U1 - (1 - w) * D2,
                    D1 - (1 - w) * U1 - w * D2,
                    D2 - (1 - ff) * U2], [U1, D1, U2, D2], dict=True)[0]
assert sp.simplify(P / balance[U2] - correction(ff, al, w)) == 0
assert sp.simplify(balance[U1] - balance[D1] - ff * balance[U2]) == 0

# --- example parameters (rough regime of solid antimony, vapour Sb4)
T, alpha = 690.0, 0.2
p_eq_mTorr = 0.05
p_eq = p_eq_mTorr * 1e-3 * const.torr
mass = 4 * 121.76 * const.atomic_mass
kT = const.k * T
R, L = 5.0, 20.0
radii = np.array([0.5, 1.0, 1.5, 2.0])
f_values = (radii / R)**2
main = 2

# --- one-sided flux from the Maxwell distribution
speed = np.sqrt(kT / mass)
mean_up = quad(lambda s: s * np.exp(-s * s / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
flux_eq = p_eq / np.sqrt(2 * np.pi * mass * kT)
assert abs(p_eq / kT * speed * mean_up / flux_eq - 1) < 1e-8

# --- transmission of the cell body, two methods
rng = np.random.default_rng(12345)
W = ring_outflow(R, L, R, 1.0)
W_mc, W_err = capture_probability(R, L, R, 0.0, 1.0, 150000, rng)
assert abs(W - W_mc) < 4 * W_err

# --- full cell: forward ring solution against inward Monte Carlo paths
ratios = np.array([ring_outflow(R, L, r, alpha) for r in radii])
fine = ring_outflow(R, L, radii[main], alpha, n=100)
grid_shift = abs(fine / ratios[main] - 1)
assert grid_shift < 2e-3
thin_mc, thin_err = capture_probability(R, L, radii[main], 0.0, alpha, 150000, rng)
assert abs(thin_mc - ratios[main]) < 4 * thin_err

# --- correction formula against the full cell; 4 % allows for the
#     uniform-flux closure, which the full solution does not use
worst = 0.0
for test_alpha in (0.05, 0.2, 1.0):
    for r, f in zip(radii, f_values):
        recovered = ring_outflow(R, L, r, test_alpha) * correction(f, test_alpha, W)
        worst = max(worst, abs(recovered - 1))
assert worst < 0.04

# --- coefficient of 1/alpha in p_eq/p_K should be f
f_main = f_values[main]
slope = (1 / ring_outflow(R, L, radii[main], 0.1) - 1 / ratios[main]) / 5.0
assert abs(slope / f_main - 1) < 0.02

# --- orifice with a finite channel
channel = 0.5
C = ring_outflow(radii[main], channel, radii[main], 1.0)
chan_mc, chan_err = capture_probability(R, L, radii[main], channel, alpha, 150000, rng)
f_chan = C * f_main
chan_exact = C / chan_mc
chan_formula = correction(f_chan, alpha, W)
assert abs(chan_formula / chan_exact - 1) < 0.04 + 4 * chan_err / chan_mc

# --- simulated weight loss, then correction with known alpha
area_open = np.pi * (radii[main] * 1e-3)**2
N_loss = flux_eq * area_open * ratios[main]
p_K = N_loss * np.sqrt(2 * np.pi * mass * kT) / area_open
factor = correction(f_main, alpha, W)
to_mTorr = 1e3 / const.torr
p_corrected = p_K * factor

# --- recovery of p_eq and alpha from four orifices, alpha not supplied
p_K_all = p_eq * ratios
b1, b0 = np.polyfit(f_values, 1 / p_K_all, 1)
p_fit, K_fit = 1 / b0, b1 / b0
alpha_fit = 1 / (K_fit + 2 - 1 / W)
assert abs(p_fit / p_eq - 1) < 0.01
assert abs(alpha_fit / alpha - 1) < 0.15   # the slope amplifies the closure error

# --- shallow cell, where the uniform-flux closure must fail
L_flat = 0.25
W_flat = ring_outflow(R, L_flat, R, 1.0)
flat_full = ring_outflow(R, L_flat, radii[main], alpha, n=80)
flat_formula = 1 / correction(f_main, alpha, W_flat)
assert abs(flat_formula / flat_full - 1) > 0.10

# --- neglected effects for the example (rough inputs)
diameter, latent_eV, emissivity = 0.7e-9, 2.0, 0.5
free_path = kT / (np.sqrt(2) * np.pi * diameter**2 * p_eq) * 1e3
collision_share = L / free_path
collision_shift = f_main / W * collision_share / factor
latent = latent_eV * const.e
sample_area = np.pi * (R * 1e-3)**2
cooling = N_loss * latent / (4 * emissivity * const.sigma * T**3 * sample_area)


def pressure_change(dT):
    return np.exp(latent / const.k * (1 / T - 1 / (T + dT))) - 1


dimer_share = 0.05
dimer_shift = dimer_share * (1 / np.sqrt(2) - 1)
alpha_other = 0.3
alpha_shift = correction(f_main, alpha_other, W) / factor - 1

print(f"temperature (input, rough) = {T:.0f} K")
print(f"equilibrium pressure (input, rough) = {p_eq_mTorr:.4f} mTorr")
print(f"evaporation coefficient (input, rough) = {alpha:.2f}")
print(f"Sb4 mass = {mass / const.atomic_mass:.2f} u")
print(f"cell radius, free depth = {R:.1f}, {L:.1f} mm")
print(f"cell transmission W, rings = {W:.4f}")
print(f"cell transmission W, Monte Carlo = {W_mc:.4f} +- {W_err:.4f}")
print(f"equilibrium one-sided flux = {flux_eq:.3e} molecules/(m2 s)")
print("thin orifices: radius mm | f | p_K mTorr | corrected p mTorr")
for r, f, p in zip(radii, f_values, p_K_all):
    print(f"  {r:.1f} | {f:.4f} | {p * to_mTorr:.5f} |"
          f" {p * correction(f, alpha, W) * to_mTorr:.5f}")
print(f"main orifice radius = {radii[main]:.1f} mm")
print(f"main orifice: simulated mass loss = {N_loss * mass * 3.6e9:.4f} mg/h")
print(f"main orifice: p_K = {p_K * to_mTorr:.5f} mTorr")
print(f"main orifice: K = 1/alpha+1/W-2 = {1 / alpha + 1 / W - 2:.4f}")
print(f"main orifice: correction factor = {factor:.4f}")
print(f"main orifice: corrected p = {p_corrected * to_mTorr:.5f} mTorr"
      f" = {p_corrected * 1e3:.3f} mPa")
print(f"main orifice: error of corrected p = {100 * (p_corrected / p_eq - 1):.2f} %")
print(f"main orifice p_K/p_eq: rings {ratios[main]:.4f},"
      f" Monte Carlo {thin_mc:.4f} +- {thin_err:.4f}")
print(f"grid shift on doubling the rings = {100 * grid_shift:.4f} %")
print(f"worst formula error, alpha 0.05, 0.2, 1 = {100 * worst:.2f} %")
print(f"slope of p_eq/p_K against 1/alpha, divided by f = {slope / f_main:.4f}")
print(f"four-orifice fit: p_eq = {p_fit * to_mTorr:.5f} mTorr")
print(f"four-orifice fit: K = {K_fit:.4f}")
print(f"four-orifice fit: alpha = {alpha_fit:.4f}")
print(f"channel orifice: length = {channel:.1f} mm, C = {C:.4f}, f = {f_chan:.4f}")
print(f"channel orifice p_eq/p_K: formula {chan_formula:.4f}, Monte Carlo"
      f" {chan_exact:.4f} +- {chan_exact * chan_err / chan_mc:.4f}")
print(f"shallow cell: depth = {L_flat:.2f} mm, W = {W_flat:.4f}")
print(f"shallow cell p_K/p_eq: formula {flat_formula:.4f}, rings {flat_full:.4f}")
print(f"rough inputs: diameter {diameter * 1e9:.1f} nm, heat {latent_eV:.1f} eV,"
      f" emissivity {emissivity:.1f}")
print(f"mean free path = {free_path:.0f} mm, depth/path = {collision_share:.4f}")
print(f"p_eq shift if 1/W changes by that fraction = {100 * collision_shift:.2f} %")
print(f"evaporative cooling of sample = {cooling:.4f} K,"
      f" pressure change {100 * pressure_change(-cooling):.3f} %")
print(f"pressure change for +1 K = {100 * pressure_change(1.0):.2f} %")
print(f"p_K shift if {100 * dimer_share:.0f} % of pressure is Sb2"
      f" = {100 * dimer_shift:.2f} %")
print(f"corrected p shift if alpha is taken as {alpha_other:.1f}"
      f" = {100 * alpha_shift:.2f} %")
print("no test failed")
```

Printed output:

```
temperature (input, rough) = 690 K
equilibrium pressure (input, rough) = 0.0500 mTorr
evaporation coefficient (input, rough) = 0.20
Sb4 mass = 487.04 u
cell radius, free depth = 5.0, 20.0 mm
cell transmission W, rings = 0.3566
cell transmission W, Monte Carlo = 0.3568 +- 0.0012
equilibrium one-sided flux = 3.030e+19 molecules/(m2 s)
thin orifices: radius mm | f | p_K mTorr | corrected p mTorr
  0.5 | 0.0100 | 0.04732 | 0.05006
  1.0 | 0.0400 | 0.04075 | 0.05021
  1.5 | 0.0900 | 0.03308 | 0.05037
  2.0 | 0.1600 | 0.02617 | 0.05048
main orifice radius = 1.5 mm
main orifice: simulated mass loss = 0.4126 mg/h
main orifice: p_K = 0.03308 mTorr
main orifice: K = 1/alpha+1/W-2 = 5.8042
main orifice: correction factor = 1.5224
main orifice: corrected p = 0.05037 mTorr = 6.715 mPa
main orifice: error of corrected p = 0.73 %
main orifice p_K/p_eq: rings 0.6617, Monte Carlo 0.6618 +- 0.0012
grid shift on doubling the rings = 0.0015 %
worst formula error, alpha 0.05, 0.2, 1 = 1.50 %
slope of p_eq/p_K against 1/alpha, divided by f = 1.0001
four-orifice fit: p_eq = 0.05002 mTorr
four-orifice fit: K = 5.6938
four-orifice fit: alpha = 0.2045
channel orifice: length = 0.5 mm, C = 0.8576, f = 0.0772
channel orifice p_eq/p_K: formula 1.4480, Monte Carlo 1.4330 +- 0.0030
shallow cell: depth = 0.25 mm, W = 0.9756
shallow cell p_K/p_eq: formula 0.7341, rings 0.3345
rough inputs: diameter 0.7 nm, heat 2.0 eV, emissivity 0.5
mean free path = 656 mm, depth/path = 0.0305
p_eq shift if 1/W changes by that fraction = 0.51 %
evaporative cooling of sample = 0.0155 K, pressure change -0.076 %
pressure change for +1 K = 4.99 %
p_K shift if 5 % of pressure is Sb2 = -1.46 %
corrected p shift if alpha is taken as 0.3 = -9.85 %
no test failed
```
